# Koster–Slater Bound Level in a Chain, with an Oxide Trap Example, part 1

(Sections cited here and not found follow in the second part.)

## First half: the level and its wavefunction

**Q:** I am told that if one site of a one-dimensional chain with hopping $t$ has its energy changed by $U$, a level is bound at a distance $\sqrt{U^2+4t^2}$ from the band centre, for any nonzero $U$. I doubt the word "any". A shallow well in three dimensions can fail to bind. Before we argue, what precisely is the model?

**A:** The chain is infinite, with sites $n=0,\pm1,\pm2,\ldots$, spacing $a$ and one orbital $|n\rangle$ per site. The orbitals are orthonormal. An electron hops between nearest neighbours, and all site energies of the perfect chain are set to zero:

$$H_0=-t\sum_n\big(|n\rangle\langle n+1|+|n+1\rangle\langle n|\big),\qquad t>0 .$$

The defect changes the energy of site 0 and nothing else:

$$H=H_0+U|0\rangle\langle 0| ,\qquad U \text{ real and nonzero}.$$

This is a one-electron model. It has no repulsion between electrons and no lattice motion. A bound level means an eigenstate $\psi=\sum_n\psi_n|n\rangle$ for which $\sum_n|\psi_n|^2$ is finite.

**Q:** You chose the sign of the hopping. Does the answer depend on it?

**A:** No. Rename the orbitals as $|n\rangle\to(-1)^n|n\rangle$. Neighbouring orbitals then acquire opposite signs, so every hopping term changes sign, while $|0\rangle\langle0|$ is unchanged. The energies cannot depend on names, so $t$ and $-t$ give the same spectrum.

The same renaming relates the two signs of $U$. It turns $H_0+U|0\rangle\langle0|$ into $-H_0+U|0\rangle\langle0|=-\big(H_0-U|0\rangle\langle0|\big)$. The spectrum for $U$ is therefore the spectrum for $-U$ reflected about zero.

**Q:** Where is the band whose centre you are using?

**A:** In the perfect chain, try $\psi_n=e^{ikn}$ with dimensionless wavenumber $k$ between $-\pi$ and $\pi$. Then

$$(H_0\psi)_n=-t(\psi_{n+1}+\psi_{n-1})=-t(e^{ik}+e^{-ik})\psi_n ,$$

so that

$$E(k)=-2t\cos k .$$

The band runs from $-2t$ to $2t$ and its centre is zero. The distance in your claim is measured from this zero. The depth of a trap is usually measured from the nearer band edge, which is a different number.

**Q:** The defect couples to every Bloch state. How can an infinite set of coupled equations be solved?

**A:** The perturbation acts on one site, so one amplitude controls the rest. Write the eigenvalue equation with the defect on the right:

$$(E-H_0)\psi=U\psi_0|0\rangle .$$

Take $E$ outside the band. Then $E-E(k)$ is nowhere zero, and $E-H_0$ can be inverted. Define $G(E)=(E-H_0)^{-1}$ and $G_n(E)=\langle n|G(E)|0\rangle$. Applying $G$ gives

$$\psi_n=U\psi_0\,G_n(E).$$

Set $n=0$:

$$\psi_0\,[1-UG_0(E)]=0 .$$

If $\psi_0$ vanished, the previous equation would make every $\psi_n$ vanish, and there would be no state. Hence $\psi_0\ne0$ and

$$1=U\,G_0(E).$$

This is the Koster–Slater equation for a single altered site. Conversely, if it holds at some $E$ outside the band, then $\psi_n=G_n(E)$ satisfies the eigenvalue equation, because $(E-H_0)\psi=|0\rangle$ and $U\psi_0=UG_0=1$.

**Q:** That moves the difficulty into $G_0$. What is it?

**A:** Expand in normalized Bloch states, whose amplitudes are $e^{ikn}/\sqrt{2\pi}$:

$$G_n(E)=\frac1{2\pi}\int_{-\pi}^{\pi}\frac{e^{ikn}}{E+2t\cos k}\,dk .$$

The plus sign comes from subtracting $E(k)=-2t\cos k$. Take $n\ge0$; the case $n<0$ follows from $k\to-k$. Put $w=e^{ik}$, so $dk=dw/(iw)$ and $2\cos k=w+1/w$. The integral runs once counterclockwise around the unit circle:

$$G_n=\frac1{2\pi i}\oint\frac{w^n}{w\,[E+t(w+1/w)]}\,dw
=\frac1{2\pi i}\oint\frac{w^n}{tw^2+Ew+t}\,dw .$$

The quadratic has two roots with product 1. Let

$$R=\sqrt{E^2-4t^2}>0,\qquad s=\operatorname{sgn}E .$$

The roots are

$$z=\frac{-E+sR}{2t},\qquad \frac1z=\frac{-E-sR}{2t}.$$

Their magnitudes are $(|E|-R)/(2t)$ and $(|E|+R)/(2t)$. The first is smaller and the product is 1, so $|z|<1$ and only $z$ lies inside the circle. Since the denominator is $t(w-z)(w-1/z)$, the residue is $z^n/[t(z-1/z)]$. Subtracting the roots gives $t(z-1/z)=sR$. Therefore

$$G_n(E)=\frac{s\,z^{|n|}}{R},\qquad G_0(E)=\frac{\operatorname{sgn}E}{\sqrt{E^2-4t^2}} .$$

**Q:** A sign could easily be lost in that contour. Can you check it without another contour?

**A:** Insert the result into $(E-H_0)G=1$ at site 0. Because $-H_0$ contributes $+t$ times each neighbour, the left side is

$$EG_0+2tG_1=\frac sR(E+2tz)=\frac sR(sR)=1 .$$

At any other site, the left side is proportional to $E+t(z+1/z)$. The sum of the roots is $-E/t$, so this vanishes as required. The sign also makes sense: below the band every denominator $E-E(k)$ is negative, and so is $G_0$.

**Q:** Then solve the equation, and do not hide a false root by squaring.

**A:** Insert $G_0$ before squaring anything:

$$1=\frac{Us}{R}\quad\Longrightarrow\quad R=sU .$$

Since $R$ is positive, $s$ must equal the sign of $U$, and then $R=|U|$. Both sides of this last equation are positive, so squaring loses no information:

$$E^2-4t^2=U^2 .$$

With the sign already fixed,

$$\boxed{E=\operatorname{sgn}(U)\sqrt{U^2+4t^2}}$$

An attractive defect, $U<0$, gives one level below the band. A repulsive defect gives one above it. The root exists for every nonzero $U$, however small, and there is one root outside the band.

**Q:** You inverted $E-H_0$ only outside the band. Might another bound state sit inside it?

**A:** To the right of the defect, any eigenstate obeys

$$\psi_{n+1}+\psi_{n-1}=-\frac Et\,\psi_n,\qquad n\ge1 .$$

For $|E|<2t$, write $E=-2t\cos q$ with $0<q<\pi$. The general solution for $n\ge0$ is $\psi_n=Ae^{iqn}+Be^{-iqn}$, and

$$|\psi_n|^2=|A|^2+|B|^2+2\operatorname{Re}(AB^*e^{2iqn}) .$$

The sum of the last term over any number of sites stays bounded, because it is a geometric sum with ratio $e^{2iq}\ne1$. The first two terms add the same amount at every site. The total is finite only if $A=B=0$.

At the edges $E=\mp2t$ the solutions are $(\pm1)^n(A+Bn)$, which also have a finite sum only if both constants vanish. The left side obeys the same argument. All amplitudes are then zero, so no bound state lies in the band or at its edges. The level found above is the only one.

**Q:** I still find it odd that an arbitrarily weak attraction wins. Localizing the electron costs kinetic energy. Show me the competition without Green functions.

**A:** Take $U<0$ and the trial state $\psi_n=x^{|n|}$ with $0<x<1$. Its norm is

$$\sum_nx^{2|n|}=1+\frac{2x^2}{1-x^2}=\frac{1+x^2}{1-x^2}.$$

The sum of neighbouring products is

$$\sum_n\psi_n\psi_{n+1}=2\sum_{n\ge0}x^{2n+1}=\frac{2x}{1-x^2},$$

and $H_0$ multiplies it by $-2t$, because each bond contributes twice. Dividing by the norm gives the mean energy

$$\bar E=-\frac{4tx}{1+x^2}-|U|\frac{1-x^2}{1+x^2}.$$

With $x=e^{-\kappa}$, this becomes

$$\bar E=-\left(\frac{2t}{\cosh\kappa}+|U|\tanh\kappa\right).$$

For a wide state, $\kappa\ll1$, the leading terms are

$$\bar E\simeq-2t+t\kappa^2-|U|\kappa .$$

Confinement costs an energy of order $\kappa^2$, while the defect returns an energy of order $\kappa$, the share of the electron on site 0. A sufficiently wide state therefore gains for any nonzero $|U|$.

The full minimum is also available. Since $1/\cosh^2\kappa+\tanh^2\kappa=1$, the bracket is the scalar product of the vector $(2t,|U|)$ with a unit vector. It is largest when they are parallel, and the value is $\sqrt{4t^2+U^2}$. The variational minimum is thus $-\sqrt{U^2+4t^2}$, the Koster–Slater level itself.

**Q:** How does the same competition appear in $G_0$?

**A:** Put the energy a small depth $\delta$ below the band, $E=-2t-\delta$. Then $E^2-4t^2=4t\delta+\delta^2$, and to leading order

$$G_0\simeq-\frac1{2\sqrt{t\delta}} .$$

This diverges at the edge. As $E$ moves down from the edge, $G_0$ rises steadily from $-\infty$ towards zero, and it takes every negative value once. The required value $1/U$ is therefore always met for $U<0$.

The divergence comes from the many band states near the edge. There, $E(k)+2t\simeq tk^2$, and $\int dk/(tk^2)$ diverges at small $k$ in one dimension.

**Q:** What does the bound electron look like?

**A:** Its amplitudes are proportional to $G_n$, hence to $z^{|n|}$. At the bound level $sR=U$, so

$$z=\frac{U-E}{2t}.$$

For $U<0$ this is positive and the amplitudes share one sign. For $U>0$ it is negative and they alternate from site to site, as states near the top of this band do.

Write $|z|=e^{-\kappa}$. The difference between the magnitudes of the two roots is $R/t=|U|/t$, and it is also $e^\kappa-e^{-\kappa}$. Hence

$$\sinh\kappa=\frac{|U|}{2t}.$$

The amplitude decays by a factor $e$ over the length $a/\kappa$. The norm sum found above equals $\coth\kappa$, so the probability of finding the electron on the defect is

$$|\psi_0|^2=\tanh\kappa=\frac{|U|}{\sqrt{U^2+4t^2}} .$$

The last step uses $\cosh\kappa=\sqrt{1+\sinh^2\kappa}=\sqrt{U^2+4t^2}/(2t)$.

**Q:** Is that probability connected with the energy, or is it a separate fact?

**A:** They are connected. For a normalized eigenstate, the changes of $\psi$ contribute $E$ times the change of the norm, which is zero. The direct change of $H$ remains:

$$\frac{dE}{dU}=\langle\psi|\frac{dH}{dU}|\psi\rangle=|\psi_0|^2 .$$

Differentiating $E^2=U^2+4t^2$ gives $dE/dU=U/E$. Since $U$ and $E$ have the same sign, this is $|U|/|E|$, in agreement with the normalization.

**Q:** And the depth of the trap?

**A:** From the nearer band edge it is

$$\Delta=\sqrt{U^2+4t^2}-2t=\frac{U^2}{\sqrt{U^2+4t^2}+2t}.$$

The second form follows on multiplying and dividing by the sum. For $|U|\ll2t$ it gives $\Delta\simeq U^2/(4t)$. For finite $U$ the denominator exceeds $4t$, so this weak-defect value is too large. For $|U|\gg2t$, expansion of the root gives $\Delta\simeq|U|-2t+2t^2/|U|$: the electron sits nearly on the defect.

**Q:** Has the count of one level been tested on a matrix that knows nothing of $G_0$?

**A:** Yes. Chains of 401 sites with the defect in the middle were diagonalized for $(t,U)=(1.0,\mp2.5)$, $(0.7,\mp0.3)$ and $(1.3,5.0)$ eV. Each had one eigenvalue outside the band, within $10^{-9}$ eV of the formula. The ends of such a chain do matter in principle, which is one of the limits of the word "any".

## Second half: limits of the claim and a trap in an oxide

**Q:** Before you discuss those limits, restate what you are carrying over.

**A:** The chain has spacing $a$, hopping $-t$ with $t>0$, and a band from $-2t$ to $2t$. One site is shifted by $U$. Outside the band, the Green function between sites $n$ apart is

$$G_n=\frac{\operatorname{sgn}(E)\,z^{|n|}}{R},\qquad R=\sqrt{E^2-4t^2},\qquad z+\frac1z=-\frac Et,\quad |z|<1 .$$

The condition $1=UG_0$ gives $E=\operatorname{sgn}(U)\sqrt{U^2+4t^2}$. The amplitudes vary as $z^{|n|}$, with $z=(U-E)/(2t)$, $|z|=e^{-\kappa}$ and $\sinh\kappa=|U|/(2t)$. The weight on the defect is $|U|/|E|$, and the depth below the lower edge for $U<0$ is $\Delta=|E|-2t$.

**Q:** Suppose the defect is near the end of the chain. Does any nonzero $U$ still bind?

**A:** No. Let the chain occupy sites $n\ge1$ and put the defect at site $m$. The missing site 0 can be represented by the condition $\psi_0=0$. An image source of opposite sign at $-m$ enforces it:

$$G^{\rm half}_{n,m}=G_{n-m}-G_{n+m}.$$

At $n=0$ the two terms cancel. The image lies outside the chain, so it adds no source at any real site. At the defect,

$$G^{\rm half}_{m,m}=G_0\,(1-z^{2m}) .$$

Take $U<0$ and write $x=z$, which lies between 0 and 1 below the band. Since $R=t(1/x-x)$, the Koster–Slater condition becomes

$$\frac1{|U|}=\frac{1-x^{2m}}{t(1/x-x)}
=\frac{x+x^3+\cdots+x^{2m-1}}{t}.$$

The right side has $m$ terms and grows from 0 to $m/t$ as $x$ goes from 0 to 1. A solution exists only if

$$|U|>\frac tm .$$

A defect on the end site needs $|U|>t$. Deep in the chain the threshold tends to zero. By the reflection of the spectrum, the same limit holds for $U>0$.

This was tested with chains of 1500 sites and $t=1$ eV, for $m=1$ and $m=3$. At $|U|=0.95\,t/m$ the lowest level stayed inside the band; at $1.10\,t/m$ it lay below it.

**Q:** What has been settled so far, and what is left?

**A:** In an infinite chain, a purely on-site shift binds exactly one level for any nonzero $U$, whereas a defect at site $m$ from the end of a half-infinite chain binds only if $|U|>t/m$. Still to come are the effect of altered bonds, the three-dimensional case and the use of the model for a trap in an oxide.
